# Scattering-matrix recursion for thick absorbing anisotropic layers: a program that tests the result

```python
"""
Result under test: for absorbing anisotropic layers a scattering-matrix
recursion gives the same reflection r and transmission t as the transfer
matrix, but without its overflow and without its loss of digits, which grows
as exp[k0 (kappa1 - kappa2) d] in r if the lower interface mixes the two modes.
Symbols: time factor exp(-i w t); z points into the stack; k0 = 2 pi/wavelength;
xi = in-plane index; field vector (Ex, Ey, Hx, Hy), H times vacuum impedance;
q = normal index of a mode, kappa = Im q; W = matrix of mode columns, two
forward modes first; phi = k0 d; 2x2 matrices r, t act on (p, s) amplitudes;
Delta = arg(r_pp/r_ss), which is 360 deg minus the value in the usual
ellipsometric convention exp(+i w t), N = n - i k.
A stack is (xi, W_ambient, layers, W_substrate), a layer (q, W, phi, eps).
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import expm

np.seterr(all="ignore")      # overflow is one of the effects under study
UNIT = np.finfo(float).eps
I2, Z2 = np.eye(2, dtype=complex), np.zeros((2, 2), dtype=complex)


def ez_row(eps, xi):
    return -np.array([eps[2, 0], eps[2, 1], 0, xi], dtype=complex) / eps[2, 2]


def delta_matrix(eps, xi):
    ez = ez_row(eps, xi)
    ex, ey, hx, hy = np.eye(4, dtype=complex)
    return np.array([hy + xi * ez,
                     -hx,
                     xi**2 * ey - eps[1, 0]*ex - eps[1, 1]*ey - eps[1, 2]*ez,
                     eps[0, 0]*ex + eps[0, 1]*ey + eps[0, 2]*ez])


def layer_modes(eps, xi):
    q, W = np.linalg.eig(delta_matrix(eps, xi))
    order = np.argsort(-q.imag)
    return q[order], W[:, order]


def isotropic_modes(eps, xi):
    n, q = np.sqrt(eps + 0j), np.sqrt(eps - xi**2 + 0j)
    W = np.array([[q/n, 0, -q/n, 0], [0, 1, 0, 1],
                  [0, -q, 0, q], [n, 0, n, 0]], dtype=complex)
    return np.array([q, q, -q, -q]), W


def interface(Wa, Wb):
    m = np.linalg.solve(Wa, Wb)
    t = np.linalg.inv(m[:2, :2])
    return (m[2:, :2] @ t, t, -t @ m[:2, 2:],
            m[2:, 2:] - m[2:, :2] @ t @ m[:2, 2:])


def join(A, B):
    rA, tA, rA2, tA2 = A
    rB, tB, rB2, tB2 = B
    D = np.linalg.inv(I2 - rA2 @ rB)
    return (rA + tA2 @ rB @ D @ tA, tB @ D @ tA,
            rB2 + tB @ D @ rA2 @ tB2, tA2 @ (I2 + rB @ D @ rA2) @ tB2)


def scattering(stack):
    xi, left, layers, Ws = stack
    total = (Z2, I2, Z2, I2)
    for q, W, phi, eps in layers:
        total = join(total, interface(left, W))
        decay = (Z2, np.diag(np.exp(1j*q[:2]*phi)),
                 Z2, np.diag(np.exp(-1j*q[2:]*phi)))
        total = join(total, decay)
        left = W
    return join(total, interface(left, Ws))


def transfer(stack, rescale=False):
    """Transfer matrix from substrate to ambient, and r from it."""
    xi, Wa, layers, Ws = stack
    M = Ws
    for q, W, phi, eps in reversed(layers):
        power = -1j*q*phi
        if rescale:
            power = power - power.real.max()
        M = (W * np.exp(power)) @ np.linalg.solve(W, M)
    M = np.linalg.solve(Wa, M)
    try:
        r = M[2:, :2] @ np.linalg.inv(M[:2, :2])
    except np.linalg.LinAlgError:
        r = np.full((2, 2), np.nan + 0j)
    return M, r


def transmission_downward(stack):
    """t from the transfer matrix that runs from ambient to substrate."""
    xi, Wa, layers, Ws = stack
    N = Wa
    for q, W, phi, eps in layers:
        N = (W * np.exp(1j*q*phi)) @ np.linalg.solve(W, N)
    N = np.linalg.solve(Ws, N)
    return N[:2, :2] - N[:2, 2:] @ np.linalg.solve(N[2:, 2:], N[2:, :2])


def multiprecision(stack, digits):
    """r and t from matrix exponentials, no modes of the layers used."""
    xi, Wa, layers, Ws = stack
    with mp.workdps(digits):
        M = mp.matrix(Ws.tolist())
        for q, W, phi, eps in reversed(layers):
            D = mp.matrix(delta_matrix(eps, xi).tolist())
            M = mp.expm(D * mp.mpc(0, -float(phi))) * M
        M = mp.inverse(mp.matrix(Wa.tolist())) * M
        t = mp.inverse(M[0:2, 0:2])
        r = M[2:4, 0:2] * t
        return tuple(np.array([[complex(m[i, j]) for j in range(2)]
                               for i in range(2)]) for m in (r, t))


def biggest(a):
    return np.max(np.abs(a))


def psi_delta(r):
    rho = r[0, 0] / r[1, 1]
    return np.array([np.degrees(np.arctan(abs(rho))),
                     np.degrees(np.angle(rho)) % 360])


# ---- example: BaTiO3 domains in the ultraviolet, rough round constants ----
WAVELENGTH, ANGLE, TOP_NM, N_SUB = 250.0, 65.0, 40.0, 1.8
N_O, K_O, N_E, K_E = 2.5, 1.2, 2.4, 0.9
AZ_TOP, AZ_THICK = 40.0, -50.0


def example(d_um, angle=ANGLE, wavelength=WAVELENGTH, k_scale=1.0,
            rough_nm=0.0, exchanged=False, isotropic_thick=False):
    xi, k0 = np.sin(np.radians(angle)), 2*np.pi/wavelength
    eo, ee = (N_O + 1j*K_O*k_scale)**2, (N_E + 1j*K_E*k_scale)**2
    azimuths = (AZ_THICK, AZ_TOP) if exchanged else (AZ_TOP, AZ_THICK)
    layers = []
    if rough_nm > 0:         # Bruggeman mixture, half void
        em = (2*eo + ee)/3
        mix = (1 + em + np.sqrt((1 + em)**2 + 32*em))/8
        layers.append((*isotropic_modes(mix, xi), k0*rough_nm, mix*np.eye(3)))
    for az, d_nm in zip(azimuths, (TOP_NM, 1000*d_um)):
        c = np.array([np.cos(np.radians(az)), np.sin(np.radians(az)), 0])
        eps = eo*np.eye(3) + (ee - eo)*np.outer(c, c)
        layers.append((*layer_modes(eps, xi), k0*d_nm, eps))
    if isotropic_thick:
        layers[-1] = (*isotropic_modes(eo, xi), k0*1000*d_um, eo*np.eye(3))
    return (xi, isotropic_modes(1.0, xi)[1], layers,
            isotropic_modes(N_SUB**2, xi)[1])


# ---- modes: wave equation and two-plus-two count, random passive tensors ----
rng = np.random.default_rng(7)
xi0 = np.sin(np.radians(ANGLE))


def random_tensor():
    a = rng.normal(size=(3, 3)) + 1j*rng.normal(size=(3, 3))
    b = rng.normal(size=(3, 3)) + 1j*rng.normal(size=(3, 3))
    return (3*np.eye(3) + 0.3*(a + a.conj().T)
            + 1j*(0.2*b @ b.conj().T + 0.05*np.eye(3)))


wave_residual = 0.0
for _ in range(300):
    eps = random_tensor()
    q, W = layer_modes(eps, xi0)
    assert np.sum(q.imag > 0) == 2 and np.sum(q.imag < 0) == 2
    for qm, v in zip(q, W.T):
        E = np.array([v[0], v[1], ez_row(eps, xi0) @ v])
        k = np.array([xi0, 0, qm])
        wave_residual = max(wave_residual,
                            biggest(np.cross(k, np.cross(k, E)) + eps @ E))
assert wave_residual < 1e-10

# ---- recursion against multiprecision matrix exponentials ----
r_dev = t_dev = 0.0
for d in (0.2, 3.0, 8.0, 20.0):
    st = example(d)
    r, t = scattering(st)[:2]
    r_ref, t_ref = multiprecision(st, 150)
    r_dev = max(r_dev, biggest(r - r_ref))
    t_dev = max(t_dev, biggest(t - t_ref)/biggest(t_ref))
assert r_dev < 1e-12 and t_dev < 1e-10

random_layers = []
for _ in range(5):
    eps = random_tensor()
    random_layers.append((*layer_modes(eps, xi0), rng.uniform(2, 6), eps))
st = (xi0, isotropic_modes(1.0, xi0)[1], random_layers,
      isotropic_modes(N_SUB**2, xi0)[1])
r, t = scattering(st)[:2]
r_ref, t_ref = multiprecision(st, 200)
random_dev = max(biggest(r - r_ref), biggest(t - t_ref)/biggest(t_ref))
assert random_dev < 1e-10

# ---- energy balance with absorption integrated from the fields ----
thin_um = 0.05
st = example(thin_um)
r, t = scattering(st)[:2]
pol = np.array([1, 1])/np.sqrt(2)
q_amb, q_sub = np.sqrt(1 - xi0**2), np.sqrt(N_SUB**2 - xi0**2)
R_thin = np.sum(abs(r @ pol)**2)
T_thin = np.sum(abs(t @ pol)**2)*q_sub/q_amb
field, A_thin = st[3][:, :2] @ t @ pol, 0.0
nodes, weights = np.polynomial.legendre.leggauss(24)
for q, W, phi, eps in reversed(st[2]):
    D, loss = delta_matrix(eps, xi0), (eps - eps.conj().T)/2j
    for x, w in zip(nodes, weights):
        v = expm(-1j*D*phi*(x + 1)/2) @ field
        E = np.array([v[0], v[1], ez_row(eps, xi0) @ v])
        A_thin += w*phi/2*(E.conj() @ loss @ E).real/q_amb
    field = expm(-1j*D*phi) @ field
assert abs(R_thin + T_thin + A_thin - 1) < 1e-10

# ---- error laws of the transfer matrix ----
k0_um = 2*np.pi/WAVELENGTH*1000
q_thick = example(1.0)[2][-1][0]
kap1, kap2 = q_thick[0].imag, q_thick[1].imag
d_r = np.linspace(1.0, 4.0, 40)
err_r = [biggest(transfer(example(d))[1] - scattering(example(d))[0])
         for d in d_r]
slope_r = np.polyfit(d_r, np.log(err_r), 1)[0]
law_r = k0_um*(kap1 - kap2)
assert abs(slope_r/law_r - 1) < 0.10      # rounding errors scatter
d_t = np.linspace(0.1, 0.5, 40)
err_t = []
for d in d_t:
    t = scattering(example(d))[1]
    err_t.append(biggest(transmission_downward(example(d)) - t)/biggest(t))
slope_t = np.polyfit(d_t, np.log(err_t), 1)[0]
law_t = k0_um*(kap1 + kap2)
assert abs(slope_t/law_t - 1) < 0.10
d_loss = np.log(1/UNIT)/law_r
d_over = np.log(np.finfo(float).max)/(k0_um*kap1)
assert np.all(np.isfinite(transfer(example(0.98*d_over))[0]))
assert not np.all(np.isfinite(transfer(example(1.01*d_over))[0]))

# ---- rescaling removes overflow only; r from the upward transfer matrix
# keeps its digits if the decay rates are equal ----
scaled_err, scaled_finite = [], True
for d in np.linspace(8, 500, 25):
    M, r = transfer(example(d), rescale=True)
    scaled_finite = scaled_finite and bool(np.all(np.isfinite(M)))
    e = biggest(r - scattering(example(d))[0])
    scaled_err.append(e if np.isfinite(e) else np.inf)
scaled_median = np.median(scaled_err)
assert scaled_finite and scaled_median > 1e-2
st = example(500.0, isotropic_thick=True)
control_err = biggest(transfer(st, rescale=True)[1] - scattering(st)[0])
assert control_err < 1e-12

# ---- half-space limit ----
xi, Wa, layers, Ws = example(1.0)
r_half = scattering((xi, Wa, layers[:1], layers[1][1]))[0]
half_dev = biggest(scattering(example(500.0))[0] - r_half)
assert half_dev < 1e-13
d_h = np.linspace(0.40, 0.65, 30)
memory = [biggest(scattering(example(d))[0] - r_half) for d in d_h]
slope_h = -np.polyfit(d_h, np.log(memory), 1)[0]
assert abs(slope_h/(2*k0_um*kap2) - 1) < 0.05

# ---- printed results ----
energy = const.h*const.c/(WAVELENGTH*1e-9)/const.e
print(f"wavelength {WAVELENGTH:.0f} nm, photon energy {energy:.3f} eV, "
      f"incidence {ANGLE:.0f} deg")
print(f"rough constants: n_o {N_O}, k_o {K_O}, n_e {N_E}, k_e {K_E}, "
      f"substrate n {N_SUB}")
print(f"top domain {TOP_NM:.0f} nm, c azimuth {AZ_TOP:.0f} deg; "
      f"thick domain c azimuth {AZ_THICK:.0f} deg")
print(f"in-plane index xi {xi0:.5f}; k0 {k0_um:.4f} per um")
for name, q in zip(("forward 1", "forward 2", "backward 1", "backward 2"),
                   q_thick):
    print(f"thick-domain mode {name}: q = {q.real:+.5f} {q.imag:+.5f} i")
print(f"amplitude decay rates k0*kappa: {k0_um*kap1:.3f}, "
      f"{k0_um*kap2:.3f} per um")
print(f"largest wave-equation residual, 300 random tensors: {wave_residual:.1e}")
print(f"recursion vs multiprecision, 0.2 to 20 um: r {r_dev:.1e} (absolute), "
      f"t {t_dev:.1e} (relative)")
print(f"same, random five-layer stack: {random_dev:.1e}")
print(f"energy, {1000*thin_um:.0f} nm thick domain, 45 deg polarization: "
      f"R {R_thin:.5f}, T {T_thin:.5f}, A {A_thin:.5f}")
print(f"growth of error in r: fitted {slope_r:.2f}, law {law_r:.2f} per um")
print(f"growth of relative error in downward t: fitted {slope_t:.2f}, "
      f"law {law_t:.2f} per um")
print(f"rounding unit {UNIT:.2e}; all digits of r lost near {d_loss:.2f} um")
print(f"overflow of transfer matrix near {d_over:.2f} um")
print(f"rescaled transfer, 8 to 500 um: median error in r {scaled_median:.2e}")
print(f"rescaled transfer, isotropic thick layer 500 um: error {control_err:.1e}")
print("columns: d (um); recursion Psi, Delta (deg); transfer Psi, Delta (deg);"
      " error in r; max |t|")
for d in (0.2, 1.0, 3.0, 4.0, 5.0, 8.0, 20.0, 500.0):
    st = example(d)
    r, t = scattering(st)[:2]
    r_tr = transfer(st)[1]
    a, b = psi_delta(r), psi_delta(r_tr)
    print(f"{d:6.1f}  {a[0]:8.4f} {a[1]:9.4f}  {b[0]:8.4f} {b[1]:9.4f}  "
          f"{biggest(r_tr - r):.1e}  {biggest(t):.2e}")
r500 = scattering(example(500.0))[0]
for i, a in enumerate("ps"):
    for j, b in enumerate("ps"):
        z = r500[i, j]
        print(f"500 um plate, r_{a}{b} (out {a}, in {b}): "
              f"{z.real:+.6f} {z.imag:+.6f} i")
print(f"500 um plate minus half-space: {half_dev:.1e}")
print(f"decay of substrate signal in r: fitted {slope_h:.2f}, "
      f"law {2*k0_um*kap2:.2f} per um")
base = psi_delta(r500)
print("neglected effects, 500 um plate: change of Psi, Delta (deg)")
for label, change in (("roughness 2 nm", dict(rough_nm=2.0)),
                      ("domains exchanged", dict(exchanged=True)),
                      ("k_o and k_e up 10 percent", dict(k_scale=1.1)),
                      ("incidence up 0.1 deg", dict(angle=ANGLE + 0.1)),
                      ("wavelength up 1 nm, fixed constants",
                       dict(wavelength=WAVELENGTH + 1))):
    shift = psi_delta(scattering(example(500.0, **change))[0]) - base
    shift[1] = (shift[1] + 180) % 360 - 180
    print(f"  {label}: {shift[0]:+.3f}, {shift[1]:+.3f}")
print("all assertions hold")
```

Output:

```
wavelength 250 nm, photon energy 4.959 eV, incidence 65 deg
rough constants: n_o 2.5, k_o 1.2, n_e 2.4, k_e 0.9, substrate n 1.8
top domain 40 nm, c azimuth 40 deg; thick domain c azimuth -50 deg
in-plane index xi 0.90631; k0 25.1327 per um
thick-domain mode forward 1: q = +2.36573 +1.26811 i
thick-domain mode forward 2: q = +2.26191 +0.96626 i
thick-domain mode backward 1: q = -2.26191 -0.96626 i
thick-domain mode backward 2: q = -2.36573 -1.26811 i
amplitude decay rates k0*kappa: 31.871, 24.285 per um
largest wave-equation residual, 300 random tensors: 8.3e-15
recursion vs multiprecision, 0.2 to 20 um: r 4.0e-16 (absolute), t 1.1e-12 (relative)
same, random five-layer stack: 1.4e-14
energy, 50 nm thick domain, 45 deg polarization: R 0.27922, T 0.00452, A 0.71626
growth of error in r: fitted 7.62, law 7.59 per um
growth of relative error in downward t: fitted 56.63, law 56.16 per um
rounding unit 2.22e-16; all digits of r lost near 4.75 um
overflow of transfer matrix near 22.27 um
rescaled transfer, 8 to 500 um: median error in r 4.60e-01
rescaled transfer, isotropic thick layer 500 um: error 1.1e-16
columns: d (um); recursion Psi, Delta (deg); transfer Psi, Delta (deg); error in r; max |t|
   0.2   14.2295  237.7137   14.2295  237.7137  3.3e-16  6.49e-04
   1.0   14.2295  237.7138   14.2295  237.7138  3.9e-14  2.00e-12
   3.0   14.2295  237.7138   14.2295  237.7138  3.4e-07  1.61e-33
   4.0   14.2295  237.7138   14.2485  237.7762  3.9e-04  4.57e-44
   5.0   14.2295  237.7138    9.9587   22.8650  5.0e-01  1.30e-54
   8.0   14.2295  237.7138   17.3516   86.8335  1.0e+00  2.97e-86
  20.0   14.2295  237.7138   17.1774  260.0538  1.2e+00  8.16e-213
 500.0   14.2295  237.7138       nan       nan  nan  0.00e+00
500 um plate, r_pp (out p, in p): +0.076543 +0.172706 i
500 um plate, r_ps (out p, in s): -0.015119 -0.016684 i
500 um plate, r_sp (out s, in p): +0.015119 +0.016684 i
500 um plate, r_ss (out s, in s): -0.736983 -0.108608 i
500 um plate minus half-space: 0.0e+00
decay of substrate signal in r: fitted 48.48, law 48.57 per um
neglected effects, 500 um plate: change of Psi, Delta (deg)
  roughness 2 nm: +0.756, +6.370
  domains exchanged: +0.882, -0.177
  k_o and k_e up 10 percent: +1.156, +0.083
  incidence up 0.1 deg: -0.069, +0.560
  wavelength up 1 nm, fixed constants: -0.004, +0.004
all assertions hold
```
